# Why the Interfacial Heat-Current Integral Vanishes, and What It Still Measures: a program that tests the result

```python
"""
Result under test: for isolated finite blocks, the running heat-current integral
    F(t) = integral_0^t <q(0) q(s)> ds / (area kB T^2),  q = dE_left/dt,
equals -d/dt <dE_left(0) dE_left(t)> / (area kB T^2). Its long-time mean is zero.
When internal free paths are short compared with the block thicknesses, its late
decay rate is set by the interface conductance G,
the block heat capacities and the internal thermal resistances.
Chain units: mass = bulk spring = kB = T = 1; area = 1.
zeta: decay rate of a velocity average caused by random velocity reversals.
kappa: conductivity; c: heat capacity per volume; L: block thickness.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as kB
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

link, zeta = 0.20, 0.20


def chain(block):
    """Force matrix, left-energy form and current form; observable = z.B.z/2."""
    n = 2 * block
    force = 3 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    force[block - 1, block] = force[block, block - 1] = -link
    left = np.diag((np.arange(n) < block).astype(float))
    energy = np.zeros((2 * n, 2 * n))
    energy[:n, :n] = (left @ force + force @ left) / 2
    energy[n:, n:] = left
    current = np.zeros_like(energy)
    a, b = block - 1, block
    current[n + a, b] = current[b, n + a] = link / 2
    current[n + b, a] = current[a, n + b] = -link / 2
    return force, energy, current


def relaxing_chain(block):
    """Exact quadratic-observable equations for a chain with velocity reversals."""
    force, energy, current = chain(block)
    n = 2 * block
    cov = np.eye(2 * n)
    cov[:n, :n] = np.linalg.inv(force)
    motion = np.zeros((2 * n, 2 * n))
    motion[:n, n:] = np.eye(n)
    motion[n:, :n] = -force
    is_p = (np.arange(2 * n) >= n).astype(float)
    damping = zeta * (is_p[:, None] + is_p[None, :])
    np.fill_diagonal(damping, 0)

    def rate(form):
        product = form @ motion
        return product + product.T - damping * form

    weight_e, weight_q = cov @ energy @ cov, cov @ current @ cov
    times = np.r_[np.arange(0, 60, 0.05), np.arange(60, 3000.1, 0.25)]
    form = current.copy()
    qq, from_energy = np.empty(len(times)), np.empty(len(times))
    for i, time in enumerate(times):
        qq[i] = np.sum(weight_q * form) / 2
        from_energy[i] = -np.sum(weight_e * form) / 2
        if i + 1 < len(times):
            h = times[i + 1] - time
            k1 = rate(form)
            k2 = rate(form + h * k1 / 2)
            k3 = rate(form + h * k2 / 2)
            k4 = rate(form + h * k3)
            form = form + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    running = CubicSpline(times, qq).antiderivative()(times)
    variance = np.sum(weight_e * energy) / 2
    capacity = variance - block**2 / n
    return times, running, from_energy, capacity


def steady_chain(block=40):
    """Independent G and kappa from a steady temperature profile."""
    force, _, _ = chain(block)
    n = 2 * block
    motion = np.block([[np.zeros((n, n)), np.eye(n)],
                       [-force, -zeta * np.eye(n)]])
    lam, vec = np.linalg.eig(motion)
    inv = np.linalg.inv(vec)
    denom = -1 / (lam[:, None] + lam.conj()[None, :])
    response = np.empty((n, n))
    for j in range(n):
        x = vec[n:, :] * inv[:, n + j]
        response[:, j] = 2 * zeta * np.sum((x @ denom) * x.conj(), axis=1).real
    system, rhs = np.eye(n) - response, np.zeros(n)
    system[0], system[-1] = np.eye(n)[0], np.eye(n)[-1]
    rhs[0] = 1
    temp = np.linalg.solve(system, rhs)
    noise = np.diag(np.r_[np.zeros(n), 2 * zeta * temp])
    cov = (vec @ ((inv @ noise @ inv.conj().T) * denom) @ vec.conj().T).real
    flux = link * cov[block - 1, n + block]
    left = np.arange(12, block - 12)
    right = left + block
    fit_l, fit_r = np.polyfit(left, temp[left], 1), np.polyfit(right, temp[right], 1)
    middle = block - 0.5
    jump = np.polyval(fit_l, middle) - np.polyval(fit_r, middle)
    return flux / jump, -2 * flux / (fit_l[0] + fit_r[0])


def slow_rate(G, lengths, kappa, c):
    """Slowest decay rate of two diffusive blocks joined by conductance G."""
    def balance(rate):
        root = np.sqrt(rate * kappa * c)
        return 1 / G - sum(1 / np.tan(L * np.sqrt(rate * c / kappa))
                           for L in lengths) / root
    top = kappa / c * (np.pi / (2 * max(lengths)))**2
    return brentq(balance, top * 1e-8, top, xtol=top * 1e-13)


def diffusive_F(time, G, lengths, kappa, c):
    def transform(s):
        impedance = sum(mp.coth(L * mp.sqrt(s * c / kappa))
                        for L in lengths) / mp.sqrt(s * kappa * c)
        return 1 / (s * (1 / mp.mpf(G) + impedance))
    return float(mp.invertlaplace(transform, time, method='talbot'))


# Relaxing chains: correlations versus energy, steady transport and diffusion.
G_jump, kappa_chain = steady_chain()
kappa_theory = quad(lambda a: np.sin(a)**2 / (3 - 2 * np.cos(a)),
                    0, np.pi)[0] / (np.pi * zeta)
assert abs(kappa_chain / kappa_theory - 1) < 0.02
print(f"chain link spring {link:.2f}, reversal damping {zeta:.2f} (chain units)")
print(f"steady G {G_jump:.5f}, kappa {kappa_chain:.4f}, "
      f"kappa formula {kappa_theory:.4f} (chain units)")
for block in (6, 12):
    t, F_q, F_e, cap = relaxing_chain(block)
    assert np.max(abs(F_q - F_e)) < 1e-3 * np.max(abs(F_e))
    integral = CubicSpline(t, F_q).antiderivative()(t)
    assert abs(integral[-1] / cap - 1) < 2e-3
    assert abs(F_q[-1]) < 2e-3 * G_jump
    f600, f1200 = np.interp([600, 1200], t, F_e)
    rate_seen = np.log(f600 / f1200) / 600
    rate_model = slow_rate(G_jump, (block, block), kappa_chain, 1)
    assert abs(rate_seen / rate_model - 1) < 0.04
    print(f"N={block} per block: tau seen {1/rate_seen:.1f}, "
          f"predicted {1/rate_model:.1f} (chain time)")
    print(f"  area under F {integral[-1]:.4f}, static capacity {cap:.4f} (kB)")
    if block == 12:
        for moment in (10, 20, 60, 150, 400):
            actual = np.interp(moment, t, F_q)
            model = diffusive_F(moment, G_jump, (12, 12), kappa_chain, 1)
            if moment >= 60:
                assert abs(actual / model - 1) < 0.05
            print(f"  t={moment}: F {actual:.5f}, diffusion {model:.5f} (chain units)")
        corrected = F_q / (1 - integral / cap)
        R200, R800 = np.interp([200, 800], t, corrected)
        assert abs(R200 / R800 - 1) < 0.01
        assert abs(R200 / (rate_seen * cap) - 1) < 0.01
        print(f"  corrected R at t=200, 800: {R200:.5f}, {R800:.5f} (chain units)")
        print(f"  F at t=3000 divided by steady G: {F_q[-1]/G_jump:.2e}")

# Harmonic blocks: no relaxation, but zero long-time mean.
block = 40
force, energy, current = chain(block)
n = 2 * block
w2, modes = np.linalg.eigh(force)
omega = np.sqrt(w2)
inv_root = modes @ np.diag(1 / omega) @ modes.T
scale = np.block([[inv_root, np.zeros((n, n))], [np.zeros((n, n)), np.eye(n)]])
basis = np.block([[modes, modes], [1j * modes, -1j * modes]]) / np.sqrt(2)
frequency = np.r_[omega, -omega]
power_e = abs(basis.conj().T @ scale @ energy @ scale @ basis)**2
power_q = abs(basis.conj().T @ scale @ current @ scale @ basis)**2


def correlation(power, times):
    phase = np.outer(frequency, times)
    real, imag = np.cos(phase), np.sin(phase)
    return np.sum(real * (power @ real) + imag * (power @ imag), axis=0) / 2


t = np.arange(40001) * 0.1
qq = np.concatenate([correlation(power_q, part) for part in np.array_split(t, 20)])
spline = CubicSpline(t, qq)
F_h = spline.antiderivative()(t)
C_ends = correlation(power_e, np.array([0, t[-1]]))
mean_F = float(spline.antiderivative(2)(t[-1])) / t[-1]
mean_energy = (C_ends[0] - C_ends[1]) / t[-1]


def landauer_integrand(a):
    transmission = (4 * link**2 * np.sin(a)**2
                    / abs(1 - link**2 * np.exp(2j * a))**2)
    return transmission * np.sin(a) / np.sqrt(3 - 2 * np.cos(a)) / (2 * np.pi)


G_ballistic = quad(landauer_integrand, 0, np.pi)[0]
plateau = np.mean(F_h[(t >= 40) & (t <= 110)])
late_rms = np.sqrt(np.mean(F_h[t >= 2000]**2))
assert abs(plateau / G_ballistic - 1) < 0.02
assert abs(mean_F - mean_energy) < 1e-3 * G_ballistic
assert late_rms > 0.1 * G_ballistic and abs(mean_F) < 0.5 * G_ballistic
echo = 2 * block / np.max(np.sin(np.linspace(0, np.pi, 20001))
                          / np.sqrt(3 - 2 * np.cos(np.linspace(0, np.pi, 20001))))
print(f"harmonic N={block}: first echo {echo:.1f} (chain time)")
print(f"plateau, t=40 to 110: {plateau:.5f}; transmission G {G_ballistic:.5f}")
print(f"mean F to t=4000 / G: {mean_F/G_ballistic:.4f}")
print(f"late rms F, t=2000 to 4000 / G: {late_rms/G_ballistic:.4f}")

# Silicon membrane example; inputs are rough values, classical heat capacity.
G, kappa, T, lattice = 50e6, 20.0, 300.0, 0.543e-9
lengths, speed, area, debye = (20e-9, 40e-9), 6000.0, 25e-18, 640.0
c = 24 * kB / lattice**3
c_r = c * lengths[0] * lengths[1] / sum(lengths)
tau = c_r / G
inside = sum(lengths) / (3 * kappa)
rate = slow_rate(G, lengths, kappa, c)
print(f"silicon blocks {lengths[0]*1e9:.0f} and {lengths[1]*1e9:.0f} nm, T {T:.0f} K")
print(f"rough G {G/1e6:.0f} MW/(m2 K), kappa {kappa:.0f} W/(m K)")
print(f"lattice constant {lattice*1e9:.3f} nm, classical c {c/1e6:.3f} MJ/(m3 K)")
print(f"reduced capacity {c_r*1e3:.2f} mJ/(m2 K)")
print(f"tau: lumped {tau*1e12:.1f} ps, with internal diffusion {1e12/rate:.1f} ps")
print(f"lumped 5 percent loss after {-tau*np.log(0.95)*1e12:.1f} ps")

# Finite-volume heat equation: independent check of the Laplace expression.
nl, nr = 60, 120
h = lengths[0] / nl
bonds = np.full(nl + nr - 1, kappa / h)
bonds[nl - 1] = 1 / (1 / G + h / kappa)
heat = np.zeros((nl + nr, nl + nr))
for i, bond in enumerate(bonds):
    heat[i:i+2, i:i+2] += bond / (c * h) * np.array([[1, -1], [-1, 1]])
rates, vectors = np.linalg.eigh(heat)
initial = vectors.T @ np.r_[np.ones(nl), np.zeros(nr)]
for ps in (5, 20, 50, 100, 500, 2000):
    time = ps * 1e-12
    temp = vectors @ (np.exp(-rates * time) * initial)
    flux = bonds[nl - 1] * (temp[nl - 1] - temp[nl])
    formula = diffusive_F(time, G, lengths, kappa, c)
    assert abs(flux / formula - 1) < 2e-3
    print(f"t={ps} ps: F {formula/1e6:.3f}, lumped {G*np.exp(-time/tau)/1e6:.3f}"
          " MW/(m2 K)")
    if ps == 500:
        R_late = flux / (temp[:nl].mean() - temp[nl:].mean())
recovered = 1 / (1 / R_late - inside)
assert abs(recovered / G - 1) < 0.01
print(f"corrected R at 500 ps {R_late/1e6:.3f} MW/(m2 K)")
print(f"G after removing internal resistance {recovered/1e6:.3f} MW/(m2 K)")


def debye_ratio(temperature):
    x = debye / temperature
    return 3 / x**3 * quad(lambda y: y**4 * np.exp(y) / np.expm1(y)**2, 0, x)[0]


diffusion_time = max(lengths)**2 * c / (np.pi**2 * kappa)
contact = 4 / (c * speed)
delta_T = np.sqrt(kB * T**2 / (c_r * area))
print(f"internal resistance / interface resistance {100*inside*G:.2f} percent")
print(f"longest internal diffusion time {diffusion_time*1e12:.2f} ps")
print(f"rough sound speed {speed:.0f} m/s; echoes "
      f"{2e12*lengths[0]/speed:.2f}, {2e12*lengths[1]/speed:.2f} ps")
print(f"rough Debye temperature {debye:.0f} K")
print(f"quantum/classical heat capacity: 300 K {debye_ratio(300):.4f}, "
      f"360 K {debye_ratio(360):.4f}")
print(f"ballistic contact at sound speed (underestimate) / interface resistance {100*contact*G:.2f} percent")
print(f"rms block temperature difference, {area*1e18:.0f} nm2: {delta_T:.3f} K")
print("OK")
```

It prints:

```
chain link spring 0.20, reversal damping 0.20 (chain units)
steady G 0.01553, kappa 0.9549, kappa formula 0.9549 (chain units)
N=6 per block: tau seen 203.9, predicted 205.9 (chain time)
  area under F 3.0015, static capacity 3.0015 (kB)
N=12 per block: tau seen 439.8, predicted 437.8 (chain time)
  area under F 5.9949, static capacity 6.0015 (kB)
  t=10: F 0.01369, diffusion 0.01392 (chain units)
  t=20: F 0.01320, diffusion 0.01332 (chain units)
  t=60: F 0.01193, diffusion 0.01193 (chain units)
  t=150: F 0.00972, diffusion 0.00970 (chain units)
  t=400: F 0.00551, diffusion 0.00548 (chain units)
  corrected R at t=200, 800: 0.01365, 0.01365 (chain units)
  F at t=3000 divided by steady G: 9.60e-04
harmonic N=40: first echo 129.4 (chain time)
plateau, t=40 to 110: 0.01946; transmission G 0.01946
mean F to t=4000 / G: 0.2746
late rms F, t=2000 to 4000 / G: 0.6108
silicon blocks 20 and 40 nm, T 300 K
rough G 50 MW/(m2 K), kappa 20 W/(m K)
lattice constant 0.543 nm, classical c 2.070 MJ/(m3 K)
reduced capacity 27.60 mJ/(m2 K)
tau: lumped 551.9 ps, with internal diffusion 579.9 ps
lumped 5 percent loss after 28.3 ps
t=5 ps: F 48.098, lumped 49.549 MW/(m2 K)
t=20 ps: F 46.236, lumped 48.221 MW/(m2 K)
t=50 ps: F 43.671, lumped 45.669 MW/(m2 K)
t=100 ps: F 40.022, lumped 41.714 MW/(m2 K)
t=500 ps: F 20.078, lumped 20.208 MW/(m2 K)
t=2000 ps: F 1.511, lumped 1.334 MW/(m2 K)
corrected R at 500 ps 47.586 MW/(m2 K)
G after removing internal resistance 49.963 MW/(m2 K)
internal resistance / interface resistance 5.00 percent
longest internal diffusion time 16.78 ps
rough sound speed 6000 m/s; echoes 6.67, 13.33 ps
rough Debye temperature 640 K
quantum/classical heat capacity: 300 K 0.8048, 360 K 0.8582
ballistic contact at sound speed (underestimate) / interface resistance 1.61 percent
rms block temperature difference, 25 nm2: 1.342 K
OK
```
